The strontium window of SrTiO3 at fixed oxygen chemical potential, part 2

The problem is to find the range of strontium chemical potential over which SrTiO3 is stable, and how competing phases limit it. Energies are in eV, per formula unit for compounds and per atom for chemical potentials. μ_i is the chemical potential of element i relative to ε_i, its energy per atom in the standard form (Sr or Ti metal, half an O2 molecule). H(p) is the formation enthalpy of phase p.

The theorem assumes equilibrium with reservoirs of Sr, Ti and O, fixed compositions, no entropy of the solids, and

(A3) SrO and TiO2 are the only competing phases that set limits.

At fixed μ_O it gives

H(SrTiO3) − H(TiO2) − μ_O ≤ μ_Sr ≤ H(SrO) − μ_O.  (4)

The lower limit is the TiO2 edge, the upper one the SrO edge. The width is W = H(SrO) + H(TiO2) − H(SrTiO3) = −ΔH_r, where ΔH_r is the enthalpy of SrO + TiO2 → SrTiO3. With Gibbs energies it becomes −ΔG_r = −ΔH_r + TΔS_r, where ΔS_r is the reaction entropy.

**Proposition 1.** At fixed μ_Ti instead of fixed μ_O, the strontium window has width 3W/2.

At fixed μ_O, the equilibrium pressures of atomic Sr vapour have the ratio

p(SrO edge)/p(TiO2 edge) = exp(W/k_BT).  (7)

**Lemma 3.** A phase q with a atoms of Sr, b of Ti and c of O per formula unit imposes, at fixed μ_O,

(a − b) μ_Sr ≤ H(q) − b H(SrTiO3) + (3b − c) μ_O.  (8)

For SrO2 this gives μ_Sr ≤ H(SrO2) − 2μ_O. It replaces the SrO edge if μ_O > H(SrO2) − H(SrO), the peroxide limit, and narrows the window by the excess of μ_O over that limit.

As a numerical check, the energy of phase mixtures is minimised as a function of Sr content. Its left and right slopes at the SrTiO3 composition are the lower and upper limits of μ_Sr. A test with forty random sets of enthalpies confirmed the width.

### Oxygen-poor limit: Ti2O3

For Ti2O3 a = 0, b = 2 and c = 3, so (8) reads

−2μ_Sr ≤ H(Ti2O3) − 2H(SrTiO3) + 3μ_O.

Dividing by −2 reverses the inequality:

μ_Sr ≥ H(SrTiO3) − H(Ti2O3)/2 − (3/2) μ_O.

The distance of this limit above the TiO2 edge is

[H(SrTiO3) − H(Ti2O3)/2 − (3/2)μ_O] − [H(SrTiO3) − H(TiO2) − μ_O]
= (1/2) [2H(TiO2) − H(Ti2O3) − μ_O].

Ti2O3 therefore sets the lower limit if μ_O < 2H(TiO2) − H(Ti2O3), and the window is narrower than W by half the amount by which μ_O lies below that value. The factor one half arises because the reduction 2TiO2 → Ti2O3 + O releases one oxygen atom for two titanium atoms.

### The elements themselves

Strontium metal requires μ_Sr ≤ 0. At the SrO edge this means μ_O ≥ H(SrO). Titanium metal requires μ_Ti ≤ 0. At the TiO2 edge μ_Ti = H(TiO2) − 2μ_O, so the condition is μ_O ≥ H(TiO2)/2. Oxygen gas requires μ_O ≤ 0 at zero temperature. For the enthalpies used below, these two bounds are −6.1 eV and −4.9 eV. Both lie below the value of μ_O at which Ti2O3 takes over the lower limit, so neither metal cuts the window while it has its full width. Further down, TiO2 no longer bounds the window, and the condition for titanium metal would have to be taken at the Ti2O3 limit instead.

### Layered phases

The system also contains layered compounds in which one extra SrO layer is inserted for every n layers of SrTiO3. Their formula is SrO·(SrTiO3)_n, with n = 1 for Sr2TiO4 and n = 2 for Sr3Ti2O7. Let H_n be the formation enthalpy of such a compound, and let

e_n = H_n − H(SrO) − n H(SrTiO3)

be the enthalpy of the reaction SrO + n SrTiO3 → SrO·(SrTiO3)_n.

**Proposition 3.** If layered phases compete in addition to SrO and TiO2, the upper limit becomes

μ_Sr ≤ H(SrO) − μ_O + min(0, e_1, e_2, …),

and the width at fixed μ_O is W + min(0, e_1, e_2, …), as long as this is not negative.

*Proof.* Here a = n + 1, b = n and c = 3n + 1. Thus a − b = 1 and 3b − c = −1, and (8) gives

μ_Sr ≤ H_n − n H(SrTiO3) − μ_O = H(SrO) + e_n − μ_O.

SrO itself corresponds to e = 0. The lowest of these limits counts, and the TiO2 edge is unaffected. ∎

If any e_n is negative, SrO never touches the window: a layered phase forms first as μ_Sr is raised. The reaction of a layered phase with TiO2 to SrTiO3 exchanges no oxygen, so the upper limit lies below the SrO edge by the same amount at every μ_O at which this phase sets it. Where SrO2 takes over, the limit lies lower still, and no choice of oxygen pressure restores the full width W.

### Oxygen potential of the gas

The example needs μ_O for O2 gas at temperature T and pressure p. The gas is treated as ideal. With q the partition function of one molecule, the free energy of N molecules is F = −k_BT ln(q^N/N!). Using ln N! ≈ N ln N − N,

F = −k_BT (N ln q − N ln N + N).

Its derivative with respect to N at fixed volume and temperature is the chemical potential of a molecule:

μ(O2) = −k_BT (ln q − ln N − 1 + 1) = −k_BT ln(q/N).

The energy zero is the molecule without translation or rotation and in its lowest vibrational level, so zero-point vibration is part of the reference. The factors of q/N are as follows.

*Translation.* Each momentum component contributes the Gaussian integral √(2πMk_BT), where M is the molecular mass. Three components, divided by h³ and multiplied by the volume per molecule V/N = k_BT/p, give

q_tr/N = (2πMk_BT/h²)^(3/2) k_BT/p.

*Rotation.* The levels are k_Bθ J(J + 1) with degeneracy 2J + 1, where θ = ħ²/(2Ik_B) and I is the moment of inertia. For T much larger than θ, the sum over all J becomes an integral over y = J(J + 1) with dy = (2J + 1) dJ, and its value is T/θ. In the ground state of O2 made of the common isotope, symmetry allows odd J alone, which is half of the levels, so q_rot = T/(2θ).

*Vibration.* For a harmonic mode of frequency ν, measured from its lowest level, the geometric series gives q_vib = 1/[1 − exp(−hν/k_BT)].

*Spin.* The ground state is a triplet. Its three components are taken as degenerate, which gives a factor 3.

A molecule contains two atoms, so

μ_O = −(k_BT/2) [ln(q_tr/N) + ln(3 q_rot q_vib)].  (9)

### Worked example: film growth at 1000 K

Consider SrTiO3 in equilibrium with O2 at 1000 K and 10⁻⁶ Torr, roughly the regime of oxide molecular-beam epitaxy. The formation enthalpies are rough typical values, rounded to 0.1 eV: −6.1 eV for SrO, −9.8 eV for TiO2, −17.3 eV for SrTiO3, −6.6 eV for SrO2 and −15.8 eV for Ti2O3. They are inputs and have not been calculated here.

**Oxygen potential.** With a rough bond length of 1.21 Å and a rough vibrational wavenumber of 1580 cm⁻¹, the factors are ln(q_tr/N) = 39.25, q_rot = 241.5 and q_vib = 1.115. An explicit sum over odd J agrees with this q_rot to within 0.2 percent. The internal factors give

ln(3 × 241.5 × 1.115) = ln 808 = 6.69.

With k_BT = 0.0862 eV, equation (9) becomes

μ_O = −0.0431 eV × (39.25 + 6.69) = −1.98 eV.

At 760 Torr and the same temperature it is −1.10 eV. Tabulated formation enthalpies usually refer to O2 at 298 K, whose enthalpy per atom lies 0.045 eV above the zero of (9). On that scale μ_O is lower by this amount. The difference is within the rounding of the inputs, leaves W unchanged, and is ignored here.

**Reaction enthalpy and edges.**

ΔH_r = −17.3 + 6.1 + 9.8 = −1.40 eV

TiO2 edge: μ_Sr = −17.3 + 9.8 + 1.98 = −5.52 eV

SrO edge: μ_Sr = −6.1 + 1.98 = −4.12 eV

The difference of the edges is 1.40 eV, or 135 kJ/mol, equal to −ΔH_r. The titanium potential is −9.8 + 3.96 = −5.84 eV at the TiO2 edge. At the SrO edge it is lower by 1.40 eV, at −7.24 eV.

These edges were also obtained as slopes of the minimum mixture energy, with the two metals, SrO2 and Ti2O3 admitted as competitors. The slopes agree with the formulas, so none of these four phases cuts the window under the growth conditions. With μ_Ti held at −6.54 eV, the middle of its range, and SrO and TiO2 as the competitors, the slopes give a strontium window of 2.10 eV. This is 3/2 of 1.40 eV, as Proposition 1 requires.

**Consequences.** At fixed μ_O the formation energy of a neutral strontium vacancy is 1.40 eV higher at the SrO edge than at the TiO2 edge. By (7) the equilibrium pressure of atomic strontium differs between the edges by

exp(1.40/0.0862) ≈ 1.1 × 10⁷.

**Range of oxygen potential.** The full width survives for μ_O between

2 × (−9.8) + 15.8 = −3.8 eV and −6.6 + 6.1 = −0.5 eV.

The growth value of −1.98 eV lies well inside. The value of −1.10 eV at 760 Torr is inside too, but closer to the peroxide limit. Outside this range the width shrinks as derived. At μ_O = 0 the excess over the peroxide limit is 0.5 eV, and the width is 1.40 − 0.50 = 0.90 eV. At μ_O = −4.2 eV the potential lies 0.4 eV below the Ti2O3 limit, and the width is 1.40 − 0.20 = 1.20 eV. The minimisation returns the same two widths.

### Size of the neglected effects

*Layered phases.* With the rough values e_1 = −0.2 eV and e_2 = −0.3 eV, Sr2TiO4 alone reduces the width to 1.20 eV. If Sr3Ti2O7 is admitted too, the width is 1.10 eV, in agreement with Proposition 3. The second phase sets the limit because its e_n is the more negative. The ratio of strontium pressures then falls by a factor exp(0.3/0.0862), about 30.

*Entropy of the solids.* A reaction entropy of rough size 5 J/(mol K) contributes TΔS_r = 0.052 eV at 1000 K. It widens the window if the entropy rises in the reaction and narrows it if the entropy falls. This is the effect on the width alone. The two edges also move together, because G(SrO) replaces H(SrO) in the upper one and the entropy term of a single solid does not cancel there. With the constants ε_i kept, a Debye estimate puts this common shift at roughly −0.7 eV at 1000 K (−0.6 to −0.8 eV for a Debye temperature of SrO between 550 and 350 K). The edges given above are therefore those of the model without solid entropy, and not predictions for a real crystal at 1000 K. Both limits of the oxygen range move down as well. With equal Debye temperatures for the two phases of each pair, the shift is the vibrational free energy of one atom, roughly 0.2 eV for Ti2O3 and 0.3 eV for SrO2. These shifts are small differences: with unequal Debye temperatures either can lie anywhere from about 0.1 to 0.4 eV. The value of μ_O at 760 Torr then stays inside the range, but with a margin of only a few tenths of an eV. Where the edges themselves matter, Gibbs energies must replace the enthalpies in (4) and (8).

*Pressure.* The reaction changes the volume by roughly −5 Å³ per formula unit. At 760 Torr the pressure–volume term is then a few times 10⁻⁶ eV, and at the growth pressure it is smaller still.

*Rounding of the inputs.* Each of the three enthalpies in W may be off by 0.05 eV through rounding, and each enters with coefficient +1 or −1. The largest resulting error of W is 0.15 eV. It changes the pressure ratio by a factor of up to exp(0.15/0.0862), about 6, so the ratio deserves no more than its order of magnitude.

### The model beside the real material

The parameters are meant to be typical of SrTiO3, and none has been moved far from its rough real value. The assumption that the real system breaks most clearly is (A3) on the strontium-rich side: layered strontium titanates exist, and SrO is then not the phase that ends the window. With the rough values above this lowers the width from 1.4 to about 1.1 eV, a larger change than the entropy or the rounding produces. Members with n ≥ 3, such as Sr4Ti3O10, have been left out. The reaction Sr3Ti2O7 + SrTiO3 → Sr4Ti3O10 has the enthalpy e_3 − e_2, so wherever this phase is stable it has the more negative e_n, sets the limit itself and narrows the window further. The values of e_n are themselves small differences of large enthalpies, so the correction is known here by its size and not to its last digit. On the titanium-rich side, reduced oxides between Ti2O3 and TiO2 have been left out; Lemma 3 applies to each of them once its enthalpy is known, and one of them could raise the oxygen-poor limit above −3.8 eV. Off-stoichiometry of SrTiO3 has been left out too. Growth from beams need not reach equilibrium with the O2 gas, and a more reactive oxygen source corresponds to a higher effective μ_O. Under the assumptions of the theorem this moves both edges and leaves the width alone, provided that μ_O stays below the peroxide limit.

For a defect calculation the results translate into a procedure. Fix μ_O from the temperature and pressure, apply (8) to every known competing phase, and take the highest lower limit and the lowest upper limit. The value −ΔH_r from the binary oxides is an upper bound on the width found in this way with enthalpies, because a further phase can remove part of the window (4) but cannot add to it. When Gibbs energies are used, the bound is −ΔG_r, which exceeds −ΔH_r if ΔS_r > 0. The values printed after this text give the example in full.

Values computed for the example and the checks

```
Rough inputs
H(SrO): -6.1 eV
H(TiO2): -9.8 eV
H(SrTiO3): -17.3 eV
H(SrO2): -6.6 eV
H(Ti2O3): -15.8 eV
e_1, SrO + SrTiO3 -> Sr2TiO4: -0.2 eV
e_2, SrO + 2 SrTiO3 -> Sr3Ti2O7: -0.3 eV
temperature: 1000 K
O2 pressure: 1e-06 Torr
O2 bond length: 1.21 angstrom
O2 vibration: 1580 1/cm
Oxygen gas
k_B T: 0.0862 eV
log of translational factor: 39.25
rotational factor: 241.5
vibrational factor: 1.115
mu_O at growth pressure: -1.98 eV
mu_O at 760 Torr, same temperature: -1.10 eV
Window at growth conditions (slopes of minimum energy)
reaction enthalpy: -1.40 eV
mu_Sr at TiO2 edge: -5.52 eV
mu_Sr at SrO edge: -4.12 eV
mu_Ti at TiO2 edge: -5.84 eV
mu_Ti at SrO edge: -7.24 eV
width: 1.40 eV
width converted: 135 kJ/mol
Sr vapour pressure ratio: 1.1e+07
Sr width at fixed mu_Ti instead: 2.10 eV
Random-enthalpy test
cases with open window: 30
cases with closed window: 10
Limits and neglected effects
full width needs mu_O above (Ti2O3): -3.80 eV
full width needs mu_O below (SrO2): -0.50 eV
width at mu_O = 0: 0.90 eV
width at mu_O = -4.2 eV: 1.20 eV
width with Sr2TiO4: 1.20 eV
width with Sr2TiO4 and Sr3Ti2O7: 1.10 eV
rough reaction entropy, size: 5 J/(mol K)
entropy term at growth temperature: 0.052 eV
rough reaction volume: -5 cubic angstrom
pressure-volume term at 760 Torr: 3.2e-06 eV
largest error from rounding of inputs: 0.15 eV
```
